# Barrett's formula for strontium titanate: permittivity and its sensitivity: verification in Python

```python
# Result under test: Barrett's permittivity of a quantum paraelectric,
#   eps(T) = C / (Tq - T0),  Tq = (T1/2) coth(T1/(2T)),
# its limit eps(0) = C/gap with gap = T1/2 - T0 > 0, and the
# sensitivity d eps(0)/d T0 = C/gap^2.
# C: Curie constant (K); T1: fluctuation energy / k_B (K);
# T0: classical Curie-Weiss temperature (K); Tq: quantum temperature (K).
# Rough film parameters then size field, interface and other effects.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

C, T1, T0 = 80000.0, 80.0, 35.5


def quantum_temperature(T, t1=T1):
    return t1 / 2 if T == 0 else t1 / 2 / np.tanh(t1 / (2 * T))


def barrett(T, t0=T0, t1=T1):
    return C / (quantum_temperature(T, t1) - t0)


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


gap = T1 / 2 - T0
eps0 = C / gap
slope_T0 = C / gap**2
slope_T1 = -C / (2 * gap**2)

# Oscillator on a grid, units hbar = mass = frequency = 1.
x = np.linspace(-14, 14, 1601)
h = x[1] - x[0]
levels, states = eigh_tridiagonal(
    1 / h**2 + x**2 / 2, np.full(x.size - 1, -0.5 / h**2),
    select='i', select_range=(0, 69))
densities = states**2


def grid_permittivity(T):
    # Slope of the averaged cubic force gives the added stiffness.
    if T == 0:
        weights = np.zeros(levels.size)
        weights[0] = 1
    else:
        weights = np.exp(-(levels - levels[0]) * T1 / T)
        weights /= weights.sum()
    density = densities @ weights
    d = 1e-3
    force_slope = np.sum(density * ((x + d)**3 - (x - d)**3)) / (2 * d)
    # Classical slope is 3 T/T1 in these units, which fixes the scale.
    return C / (T1 * force_slope / 3 - T0)


# Grid discretization error is amplified by the small denominator.
grid_errors = []
for T in (0, 20, 80, 300):
    value = grid_permittivity(T)
    grid_errors.append(abs(value / barrett(T) - 1))
    assert close(value, barrett(T), 2e-3)
assert close(grid_permittivity(0), eps0, 2e-3)

# Low- and high-temperature expansions against the full function.
low_T = eps0 * (1 - T1 / gap * np.exp(-T1 / 10))
assert close(low_T, barrett(10), 1e-4)
high_excess = T1**2 / (12 * 300)
assert close(high_excess, quantum_temperature(300) - 300, 1e-2)

# Sensitivities from finite differences.
d = 1e-3
num_T0 = (barrett(0, T0 + d) - barrett(0, T0 - d)) / (2 * d)
num_T1 = (barrett(0, T0, T1 + d) - barrett(0, T0, T1 - d)) / (2 * d)
assert close(num_T0, slope_T0, 1e-6)
assert close(num_T1, slope_T1, 1e-6)
slope_300 = C / (quantum_temperature(300) - T0)**2
num_300 = (barrett(300, T0 + d) - barrett(300, T0 - d)) / (2 * d)
assert close(num_300, slope_300, 1e-6)
for shift in (-0.5, 0.5):
    assert close(barrett(0, T0 + shift), eps0 / (1 - shift / gap), 1e-12)

# Above the threshold T0 = T1/2 the denominator has a zero.
T0_high = 42.0
Tc = T1 / (2 * np.arctanh(T1 / (2 * T0_high)))
Tc_root = brentq(lambda T: quantum_temperature(T) - T0_high, 5, 60)
assert close(Tc_root, Tc, 1e-8)

# Field tuning: E = a P + beta P^3, SI units; beta is a rough value.
beta = 8e9
a = 1 / (const.epsilon_0 * eps0)
film_nm, bias_V = 100.0, 1.0
field = bias_V / (film_nm * 1e-9)


def polarization(E):
    return brentq(lambda P: a * P + beta * P**3 - E, 0, 1, xtol=1e-15)


def tuned_numeric(E):
    dE = 1e-3 * E
    dP = polarization(E + dE) - polarization(E - dE)
    return dP / (2 * dE * const.epsilon_0)


half_field = 4 / 3 * a * np.sqrt(a / (3 * beta))
assert close(tuned_numeric(half_field), eps0 / 2, 1e-4)
P_bias = polarization(field)
eps_bias = 1 / (const.epsilon_0 * (a + 3 * beta * P_bias**2))
assert close(tuned_numeric(field), eps_bias, 1e-4)

# Interfacial layers: 1 nm at each electrode, rough permittivity.
layer_nm, eps_layer = 1.0, 40.0
fraction = 2 * layer_nm / film_nm


def film_permittivity(eps):
    return 1 / ((1 - fraction) / eps + fraction / eps_layer)


def film_poisson(eps):
    # Potential on nodes of 1 nm cells; displacement is continuous.
    cells = np.full(int(film_nm), eps)
    cells[0] = cells[-1] = eps_layer
    matrix = (np.diag(cells[:-1] + cells[1:])
              - np.diag(cells[1:-1], 1) - np.diag(cells[1:-1], -1))
    source = np.zeros(cells.size - 1)
    source[0] = cells[0]
    potential = np.linalg.solve(matrix, source)
    return cells[0] * (1 - potential[0]) * film_nm


eps_film = film_permittivity(eps0)
eps_film_300 = film_permittivity(barrett(300))
assert close(film_poisson(eps0), eps_film, 1e-8)
assert close(film_poisson(barrett(300)), eps_film_300, 1e-8)
slope_film = (1 - fraction) * (eps_film / eps0)**2 * slope_T0
d = 1e-2
num_film = (film_poisson(barrett(0, T0 + d))
            - film_poisson(barrett(0, T0 - d))) / (2 * d)
assert close(num_film, slope_film, 1e-4)
eps_sio2 = 3.9
eot_300 = eps_sio2 * film_nm / eps_film_300

# Tunnelling exponent through a triangular barrier, free-electron mass.
barrier_eV = 1.0
barrier = barrier_eV * const.e
exponent = (4 * np.sqrt(2 * const.m_e) * barrier**1.5
            / (3 * const.hbar * const.e * field))
width = barrier / (const.e * field)
wkb = quad(lambda s: 2 * width / const.hbar * np.sqrt(
    2 * const.m_e * barrier * (1 - s)), 0, 1)[0]
assert close(wkb, exponent, 1e-6)

background = 5.0
breakdown_MV_cm = 1.0
field_MV_cm = field * 1e-8

print(f"Curie constant C = {C:.0f} K")
print(f"T1 = {T1:.1f} K; T0 = {T0:.1f} K")
print(f"k_B T1 = {const.k * T1 / const.e * 1e3:.2f} meV")
print(f"T1/2 = {T1 / 2:.1f} K; gap = {gap:.1f} K")
print(f"eps(0) = {eps0:.1f}")
print(f"d eps(0)/dT0 = {slope_T0:.1f} per K")
print(f"d eps(0)/dT1 = {slope_T1:.1f} per K")
print(f"relative change per K of T0 = {100 / gap:.1f} %")
print(f"logarithmic sensitivity T0/gap = {T0 / gap:.2f}")
print(f"linear change for 0.5 K = {0.5 * slope_T0:.0f}")
for shift in (-0.5, -0.05, 0.05, 0.5):
    value = barrett(0, T0 + shift)
    print(f"T0 = {T0 + shift:.2f} K: eps(0) = {value:.0f},"
          f" change {value - eps0:+.0f}")
for T in (4, 10, 20, 80, 300):
    print(f"T = {T} K: Tq = {quantum_temperature(T):.3f} K,"
          f" eps = {barrett(T):.1f}")
print(f"low-T expansion at 10 K: eps = {low_T:.1f}")
print(f"high-T estimate of Tq - T at 300 K = {high_excess:.3f} K")
print(f"d eps/dT0 at 300 K = {slope_300:.3f} per K")
print(f"largest grid-test relative error = {max(grid_errors):.1e}")
print(f"for T0 = {T0_high:.1f} K: instability at Tc = {Tc:.2f} K")
print(f"rough beta = {beta:.1e} V m^5/C^3")
print(f"field halving eps(0) = {half_field * 1e-8:.5f} MV/cm")
print(f"film = {film_nm:.0f} nm; bias = {bias_V:.1f} V")
print(f"mean field = {field_MV_cm:.2f} MV/cm")
print(f"polarization at this field, 0 K = {P_bias * 100:.2f} uC/cm2")
print(f"eps at this field, 0 K, no interface = {eps_bias:.0f}")
print(f"interface layers = 2 x {layer_nm:.1f} nm,"
      f" rough eps = {eps_layer:.0f}")
print(f"film eps, 0 K, zero field = {eps_film:.0f}")
print(f"film d eps/dT0, 0 K = {slope_film:.1f} per K")
print(f"film eps, 300 K, zero field = {eps_film_300:.0f}")
print(f"SiO2 eps = {eps_sio2:.1f}; film EOT at 300 K = {eot_300:.2f} nm")
print(f"rough background eps = {background:.0f}")
print(f"background/eps at 0 K = {100 * background / eps0:.3f} %")
print(f"background/eps at 300 K = {100 * background / barrett(300):.2f} %")
print(f"rough breakdown field = {breakdown_MV_cm:.1f} MV/cm")
print(f"mean field/breakdown field = {field_MV_cm / breakdown_MV_cm:.2f}")
print(f"tunnel barrier = {barrier_eV:.1f} eV; exponent = {exponent:.0f}")
print("PASS")
```

Running it gives:

```
Curie constant C = 80000 K
T1 = 80.0 K; T0 = 35.5 K
k_B T1 = 6.89 meV
T1/2 = 40.0 K; gap = 4.5 K
eps(0) = 17777.8
d eps(0)/dT0 = 3950.6 per K
d eps(0)/dT1 = -1975.3 per K
relative change per K of T0 = 22.2 %
logarithmic sensitivity T0/gap = 7.89
linear change for 0.5 K = 1975
T0 = 35.00 K: eps(0) = 16000, change -1778
T0 = 35.45 K: eps(0) = 17582, change -195
T0 = 35.55 K: eps(0) = 17978, change +200
T0 = 36.00 K: eps(0) = 20000, change +2222
T = 4 K: Tq = 40.000 K, eps = 17777.8
T = 10 K: Tq = 40.027 K, eps = 17672.3
T = 20 K: Tq = 41.493 K, eps = 13349.8
T = 80 K: Tq = 86.558 K, eps = 1566.8
T = 300 K: Tq = 301.776 K, eps = 300.4
low-T expansion at 10 K: eps = 17671.8
high-T estimate of Tq - T at 300 K = 1.778 K
d eps/dT0 at 300 K = 1.128 per K
largest grid-test relative error = 3.3e-04
for T0 = 42.0 K: instability at Tc = 21.54 K
rough beta = 8.0e+09 V m^5/C^3
field halving eps(0) = 0.00138 MV/cm
film = 100 nm; bias = 1.0 V
mean field = 0.10 MV/cm
polarization at this field, 0 K = 10.53 uC/cm2
eps at this field, 0 K, no interface = 415
interface layers = 2 x 1.0 nm, rough eps = 40
film eps, 0 K, zero field = 1801
film d eps/dT0, 0 K = 39.8 per K
film eps, 300 K, zero field = 266
SiO2 eps = 3.9; film EOT at 300 K = 1.47 nm
rough background eps = 5
background/eps at 0 K = 0.028 %
background/eps at 300 K = 1.66 %
rough breakdown field = 1.0 MV/cm
mean field/breakdown field = 0.10
tunnel barrier = 1.0 eV; exponent = 683
PASS
```
